# Why d admixture can reverse spin-orbit splitting in CuCl and ZnO

## Result

In a zincblende crystal the valence-band top at $\Gamma$ is, without spin, a triplet of symmetry $t_2$. Let it consist of anion $p$ orbitals with weight $1-w$ and cation $d$ orbitals with weight $w$. With spin-orbit coupling $\xi\,\mathbf l\cdot\mathbf s$ on each atom, the triplet splits into a quartet $\Gamma_8$ and a doublet $\Gamma_7$, and to first order

$$\Delta\equiv E(\Gamma_8)-E(\Gamma_7)=\tfrac32\left[(1-w)\,\xi_p-w\,\xi_d\right].$$

The levels interchange at

$$w_0=\frac{\xi_p}{\xi_p+\xi_d},$$

and $\Gamma_7$ is on top for $w>w_0$. There is no universal critical $d$ fraction. A light anion has a small $\xi_p$, so little $d$ admixture suffices.

The weights are defined before spin-orbit coupling is switched on, in an orthonormal basis. Algebra is in atomic units ($\hbar=m=e=1$).

## Why p and d mix at all

Take a cation at the origin and an anion in direction $\mathbf u=(l,m,n)$. Resolve both orbitals along the bond. The orbital $p_x$ has component $l$ on the $\sigma$ orbital and $e_x$ on the $\pi$ orbital along a unit vector $\mathbf e\perp\mathbf u$. The orbital $d_{yz}$ has components $\sqrt3\,mn$ and $me_z+ne_y$. Summing over the two $\pi$ directions with $\sum_e e_ie_j=\delta_{ij}-u_iu_j$ gives

$$\langle p_x|H|d_{yz}\rangle=\sqrt3\,lmn\,V_\sigma+(-lmn-lmn)V_\pi=lmn(\sqrt3V_\sigma-2V_\pi).$$

At $\Gamma$ all anion orbitals enter in phase. The four neighbours lie along $(1,1,1)$, $(1,-1,-1)$, $(-1,1,-1)$ and $(-1,-1,1)$, each divided by $\sqrt3$, so each has $lmn=1/(3\sqrt3)$. Hence

$$V=\tfrac43V_\sigma-\tfrac{8}{3\sqrt3}V_\pi .$$

The pairs $x$–$yz$, $y$–$zx$ and $z$–$xy$ couple equally. Other pairs vanish by the twofold rotations about the cubic axes. For instance, rotation about $z$ reverses $p_x$ but leaves $d_{xy}$ and both $e$ orbitals unchanged.

With six octahedral neighbours, $\mathbf u$ and $-\mathbf u$ occur together and the sum cancels. When the anion orbitals enter in phase, as here, the mechanism therefore needs a cation site without inversion symmetry. Overlaps of Gaussian orbitals, which obey the same geometry, test both statements: the direct tetrahedral sum is $-0.2935$, as the formula gives, and the octahedral sum is zero.

Choose orbital phases so that $V>0$. The upper, antibonding state is $v=\sqrt{1-w}\,p+\sqrt w\,d$; the bonding state is $b=-\sqrt w\,p+\sqrt{1-w}\,d$. Let $E_p$ and $E_t$ be the unmixed $p$ and $d(t_2)$ levels. The two rows of the eigenvalue equation for $v$ give

$$E_v-E_t=V\sqrt{\frac{1-w}{w}},\qquad E_v-E_p=V\sqrt{\frac{w}{1-w}}.$$

Since $E_v+E_b=E_p+E_t$, the separation $E_v-E_b$ is the sum of these two differences:

$$D_b\equiv E_v-E_b=\frac{V}{\sqrt{w(1-w)}}.$$

## The p contribution: positive

For $l=1$ and $s=\tfrac12$,

$$\mathbf l\cdot\mathbf s=\tfrac12\left[j(j+1)-2-\tfrac34\right]=\begin{cases}+\tfrac12,&j=\tfrac32\ (\Gamma_8)\\-1,&j=\tfrac12\ (\Gamma_7).\end{cases}$$

Pure $p$ thus gives $\Delta=\tfrac32\xi_p$.

## The d contribution: negative

Use $L_z=-i(x\partial_y-y\partial_x)$ and name the $t_2$ functions by their $p$ partners: $D_x=yz$, $D_y=zx$, $D_z=xy$. Then

$$\begin{aligned}
L_zx&=+iy, & L_zD_x&=-iD_y,\\
L_zy&=-ix, & L_zD_y&=+iD_x,\\
L_zz&=0, & L_zD_z&=-i(x^2-y^2).
\end{aligned}$$

The last function belongs to $e$ and drops out on projection back to $t_2$. Cyclic permutation supplies $L_x$ and $L_y$. With $P$ the projector on $t_2$,

$$P\mathbf LP=-\mathbf l,$$

where $\mathbf l$ is the $p$-shell matrix. The combination $x+iy$ carries $m=+1$, whereas its partner $D_x+iD_y=iz(x-iy)$ carries $m=-1$: the orbital circulates the other way.

Because $D_x,D_y,D_z$ transform as $x,y,z$ under the tetrahedral group, the same spin combinations form $\Gamma_8$ and $\Gamma_7$. Their $d$ energies are therefore $-\tfrac12\xi_d$ and $+\xi_d$. The atomic $d$ shell itself is not inverted; the sign comes from restricting it to $t_2$.

Weighting the two atoms gives

$$\begin{aligned}
\delta E(\Gamma_8)&=\tfrac12(1-w)\xi_p-\tfrac12w\xi_d,\\
\delta E(\Gamma_7)&=-(1-w)\xi_p+w\xi_d .
\end{aligned}$$

Subtraction gives the first-order law. Setting it to zero gives $\xi_p=w(\xi_p+\xi_d)$, hence $w_0$.

## Repulsion by the e level: positive

Spin-orbit coupling also connects $t_2$ to $e$. With spin, $e$ forms one $\Gamma_8$ quartet and no $\Gamma_7$, so it affects the quartet alone.

The atomic shell fixes the coupling strength. The eigenvalues of $\mathbf l\cdot\mathbf s$ are $1$ for $d_{5/2}$, which contains $\Gamma_7+\Gamma_8$, and $-\tfrac32$ for $d_{3/2}$, which is $\Gamma_8$. In the basis ($t_2$, $e$) the $\Gamma_8$ matrix has diagonal elements $-\tfrac12$ and $0$, the latter because $\mathbf L$ takes $e$ functions into $t_2$. Let its off-diagonal element be $c$. The determinant gives

$$-|c|^2=1\times\left(-\tfrac32\right),\qquad |c|^2=\tfrac32 .$$

The valence state has $d$ amplitude $\sqrt w$. With $D_e\equiv E_v-E_e>0$, $\Gamma_8$ rises by

$$\frac{3w\xi_d^2}{2D_e}.$$

This contribution opposes the inversion.

## Repulsion by the bonding level: negative

Let $s_p$ and $s_d$ be the atomic spin-orbit energies in a given symmetry. Then

$$\langle v|H_{so}|b\rangle=\sqrt{w(1-w)}\,(s_d-s_p),$$

where $s_d-s_p$ is $-(\xi_p+\xi_d)/2$ for $\Gamma_8$ and $\xi_p+\xi_d$ for $\Gamma_7$. Both levels are pushed up, but $\Gamma_7$ by four times as much. The contribution to $\Delta$ is

$$\left(\tfrac14-1\right)\frac{w(1-w)(\xi_p+\xi_d)^2}{D_b}=-\frac{3w(1-w)(\xi_p+\xi_d)^2}{4D_b}.$$

## The corrected threshold

Take $E_e=E_t$, so that $D_e=V\sqrt{(1-w)/w}$. At $w_0$ we have $w_0/(1-w_0)=\xi_p/\xi_d$, and therefore

$$D_e=V\sqrt{\frac{\xi_d}{\xi_p}},\qquad D_b=\frac{V(\xi_p+\xi_d)}{\sqrt{\xi_p\xi_d}}.$$

The two second-order terms become

$$\Delta_2(w_0)=\left(\tfrac32-\tfrac34\right)\frac{(\xi_p\xi_d)^{3/2}}{V(\xi_p+\xi_d)}.$$

Near $w_0$ the first-order law is $-\tfrac32(\xi_p+\xi_d)(w-w_0)$. Adding $\Delta_2(w_0)$ and setting the sum to zero gives

$$w_c\simeq w_0+\frac{(\xi_p\xi_d)^{3/2}}{2V(\xi_p+\xi_d)^2}.$$

The $e$ level contributes $+2$ units of this shift and the bonding level $-1$. Removing the $e$ level must therefore reverse the shift. Diagonalization of the 16-state model ($p$, $t_2$, $e$, two spins) tests this: at $V=20$ eV the shifts with and without $e$ follow the predictions $+1$ and $-1$ within 5% of one unit.

The expansion requires $D_e$ and $D_b$ to be large compared with the spin-orbit energies. It fails as $w\to1$ with $E_e=E_t$, where $D_e\to0$. The $e$ level then pushes $\Gamma_8$ up until it joins $\Gamma_7$ in the atomic $d_{5/2}$ level, and the splitting vanishes instead of reaching $-\tfrac32\xi_d$. A negative splitting at the top of the pure-$d$ shell needs a crystal field that keeps $e$ below $t_2$, and the value $-\tfrac32\xi_d$ is approached only when that gap is large compared with $\xi_d$.

## The size of the d constant

In the Dirac equation, with energy $E$ measured from the rest energy and $c=1/\alpha$, the small component is

$$\chi\simeq\frac1{2c}\left(1-\frac{E-V(r)}{2c^2}\right)\boldsymbol\sigma\cdot\mathbf p\,\varphi .$$

Here $V(r)$ is the atomic potential. Inserting $\chi$ into the equation for the large component $\varphi$ produces the term $(1/4c^2)\,\boldsymbol\sigma\cdot\mathbf p\,V\,\boldsymbol\sigma\cdot\mathbf p$. Moving $\mathbf p$ past $V$ leaves $-i(\boldsymbol\sigma\cdot\nabla V)(\boldsymbol\sigma\cdot\mathbf p)/4c^2$, whose spin-dependent part is

$$\frac{1}{4c^2}\boldsymbol\sigma\cdot(\nabla V\times\mathbf p)=\frac{\alpha^2}{2}\frac1r\frac{dV}{dr}\,\mathbf l\cdot\mathbf s .$$

The last step uses $\nabla V=(\mathbf r/r)\,dV/dr$ and $\mathbf s=\boldsymbol\sigma/2$. Normalizing $\varphi$ adds spin-independent terms at this order. Thus $\xi=\tfrac12\alpha^2\langle r^{-1}dV/dr\rangle$, and the atomic splitting is $[1-(-\tfrac32)]\xi_d=\tfrac52\xi_d$.

For the free Zn atom, nonrelativistic LDA (Slater exchange, VWN correlation) in the def2-TZVP basis gives $\xi_d=0.141$ eV and $\tfrac52\xi_d=0.353$ eV. The radial Dirac equation in the same potential gives 0.371 eV. The first-order splitting, 0.353 eV, is thus 5% below the Dirac splitting. The comparison includes higher relativistic terms and the finite Gaussian basis. It does not measure the error of LDA. The third figure of $\xi_d$ belongs to this basis and is not converged; 0.141 eV serves below as a model input good to two figures.

## Weighing the contributions

Combine this $\xi_d$ with a model anion, $\xi_p=0.03$ eV, and set $V=1$ eV. Then

$$w_0=\frac{0.030}{0.030+0.141}=0.175,$$

and the second-order shift is

$$\frac{(0.030\times0.141)^{3/2}}{2\times1\times(0.171)^2}=0.005 .$$

The predicted threshold is 0.180, and diagonalization agrees to three decimals. Without the $e$ level it falls to 0.171.

At $w=0.30$, beyond the threshold, $D_e=1.53$ eV and $D_b=2.18$ eV. The contributions to $\Delta$ are:

- anion $p$: $\tfrac32(0.70)(0.030)=+0.0315$ eV;
- cation $d(t_2)$: $-\tfrac32(0.30)(0.141)=-0.0635$ eV;
- $e$ level: $+0.0059$ eV;
- bonding level: $-0.0021$ eV.

The sum is $-0.028$ eV; diagonalization gives $-0.029$ eV. The reversed $d$ term decides the sign, and the second-order terms reduce the magnitude by about an eighth of the first-order value.

For $\xi_p=0.06$, $0.10$ and $0.20$ eV, the diagonalized thresholds are 0.31, 0.43 and 0.61. A stronger anion coupling demands more $d$ character. The threshold is also sensitive to $\xi_d$: taking two fifths of the Dirac splitting, 0.149 eV, lowers $w_0$ for the first anion from 0.175 to 0.168. That change exceeds the second-order shift, so two figures are as many as this example deserves.

Qualitatively, CuCl and ZnO can meet the condition by different routes. In CuCl the Cu $3d$ levels lie above the Cl $3p$ levels. In the model this means $E_t>E_p$, so the antibonding state has $w>\tfrac12$. At first order that guarantees inversion only when $\xi_p\le\xi_d$; for a heavier anion the threshold itself can lie above one half, as the value 0.61 shows. In ZnO the Zn $3d$ levels lie below the O $2p$ levels and $w$ is smaller, but oxygen is light and the threshold is low. The model does not calculate $w$ for either crystal.

## What changes in wurtzite

The labels above apply to zincblende CuCl. Wurtzite ZnO has an additional crystal field $D$. In the quasi-cubic model, with $z$ along the hexagonal axis,

$$H=D\,l_z^2+\tfrac23\Delta\,\mathbf l\cdot\mathbf s .$$

Here $\mathbf l$ acts on the triplet as on a $p$ shell, and the sign reversal is already contained in $\Delta$. The $\Gamma_9$ states have $j_z=\pm\tfrac32$ and energy $E_9=D+\Delta/3$. For $j_z=\tfrac12$ the basis $|1,\downarrow\rangle,|0,\uparrow\rangle$ gives

$$\begin{pmatrix}D-\Delta/3&\sqrt2\,\Delta/3\\ \sqrt2\,\Delta/3&0\end{pmatrix},$$

whose eigenvalues $E_{7a}>E_{7b}$ are the two $\Gamma_7$ levels. Evaluating the characteristic polynomial at $E_9$ gives

$$(E_9-E_{7a})(E_9-E_{7b})=\tfrac23\Delta\left(D+\tfrac13\Delta\right)-\tfrac29\Delta^2=\tfrac23D\Delta .$$

For $D>0$ and $\Delta<0$ the product is negative, so $\Gamma_9$ lies between the two $\Gamma_7$ levels. For $D>0$ and $\Delta>0$ it lies on one side of both. It is above their mean by $(D+\Delta)/2>0$, so it is on top.

With $D=0.04$ eV and $w=0.10$, $\Gamma_9$ is at 0.047 eV and the upper $\Gamma_7$ at 0.036 eV. At $w=0.30$ they are at 0.030 and 0.053 eV. Their separation is then 0.022 eV, whereas $|\Delta|=0.029$ eV: a level spacing in wurtzite is not itself the spin-orbit splitting.

For $D<0$ the same two relations put a $\Gamma_7$ level on top for either sign of $\Delta$, so the top level alone no longer reveals the sign. The argument supplies a mechanism for negative splitting in ZnO; it does not settle the experimental assignment.

## Limits of the model

Free-atom constants stand in for crystal ones, and interatomic spin-orbit terms are omitted. Cation $p$ admixture is also left out; it would add a positive term, by the same algebra as for the anion. In a nonorthogonal basis the division into $p$ and $d$ weights depends on the chosen partition, so a quoted critical fraction has meaning only together with that choice. The remaining values are in the numerical output.

## Computed values

```
l.s eigenvalues, p shell: Gamma8 0.50, Gamma7 -1.00
l.s eigenvalues, d(t2): Gamma8 -0.50, Gamma7 1.00
l.s eigenvalues, full d shell: d5/2 1.00, d3/2 -1.50
Gaussian p-d test: bond 2.0 angstrom, exponents d 0.8, p 0.3 bohr^-2
overlap sigma -0.14951, pi 0.06118 (no unit)
tetrahedral sum p_x-d_yz: direct -0.29354, formula -0.29354
octahedral sum, largest element: 0.0e+00
Zn atom, LDA/def2-TZVP: 3d level -10.876 eV
Zn 3d level, radial equation in same potential: -10.934 eV
Zn 3d mean radius: 0.479 angstrom
Zn 3d spin-orbit constant xi_d: 0.1410 eV
Zn d5/2-d3/2 splitting: 2.5*xi_d 0.3526 eV, Dirac 0.3713 eV
model p-d coupling V: 1.00 eV; e level equal to t2 level
Delta(w) in eV for xi_p = 0.03 eV:
  w      1st order   1st+2nd    diagonalized
  0.05     0.03217    0.03229    0.03226
  0.10     0.01935    0.01975    0.01967
  0.20    -0.00631   -0.00473   -0.00496
  0.30    -0.03196   -0.02821   -0.02857
  0.50    -0.08327   -0.07110   -0.07143
interchange d fraction (no unit), xi_p in eV:
  xi_p   w0       w0+shift  diagonalized  without e level
  0.03   0.1754   0.1801    0.1796        0.1706
  0.06   0.2985   0.3081    0.3071        0.2886
  0.10   0.4149   0.4293    0.4285        0.4003
  0.20   0.5865   0.6068    0.6084        0.5666
quasi-cubic wurtzite levels in eV, crystal field 0.04 eV, xi_p 0.03 eV:
  w      Delta     Gamma9    upper Gamma7  lower Gamma7
  0.10   0.01967   0.04656   0.03584      -0.00240
  0.30  -0.02857   0.03048   0.05295      -0.00343
```
